# Kramers degeneracy does not make a magnetic memory permanent: test program

```python
# RESULT UNDER TEST: a Kramers doublet of an isolated spin-3/2 ion has no
# zero-field splitting and no direct flip by time-even forces, yet phonons
# (through the upper doublet), nuclei and spin exchange with metal
# electrons can reverse it.
# H = D Sz^2 + E (Sx^2 - Sy^2) + g muB B Sz, energies in micro-eV (ueV).
# Plus/minus: the two half-turn classes; g/u: ground/upper doublet.
# State order everywhere: g+, u+, g-, u-.  Rates R[b, a] are for a -> b.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm

UEV = sc.e * 1e-6                       # joule per ueV
HBAR = sc.hbar / UEV                    # ueV s
KB = sc.k / UEV                         # ueV / K
MUB = sc.physical_constants["Bohr magneton"][0]
MUN = sc.physical_constants["nuclear magneton"][0]

# Rough values for Cr3+ in a sapphire-like oxide, and chosen parameters
D, E, G_FACTOR = -24.0, 2.4, 1.98       # ueV, ueV, none
A_HF = 0.20                             # ueV, hyperfine constant size
G_STRAIN = 500.0                        # ueV per unit strain
DENSITY, SPEED = 4000.0, 7000.0         # kg/m3, m/s
J_RHO = 1.0e-4                          # exchange times density of states
T_COLD, T_WARM, B_BIAS = 0.1, 4.2, 0.010   # K, K, tesla
PITCH, R_AL, G_AL = 200e-9, 0.27e-9, 1.46  # m, m, nuclear g factor
BANDWIDTH = 5.0e6                       # ueV


def spin_ops(s):
    m = s - np.arange(int(round(2 * s + 1)))
    up = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(m) + 0j]


S = spin_ops(1.5)
SX, SY, SZ = S
Q = [[(a @ b + b @ a) / 2 for b in S] for a in S]
R2 = np.sqrt(2.0)
STRAIN_OPS = [R2 * Q[0][1], R2 * Q[0][2], R2 * Q[1][2],
              (Q[0][0] - Q[1][1]) / R2,
              (2 * Q[2][2] - Q[0][0] - Q[1][1]) / np.sqrt(6.0)]
KAPPA = (G_STRAIN * UEV)**2 / (6 * np.pi * sc.hbar * DENSITY * SPEED**5)


def ion_h(field):
    return (D * SZ @ SZ + E * (SX @ SX - SY @ SY)
            + G_FACTOR * MUB / UEV * field * SZ)


def ion_states(field):
    h = ion_h(field)
    energies, vectors = [], np.zeros((4, 4), complex)
    for block, idx in enumerate(([0, 2], [1, 3])):
        w, v = np.linalg.eigh(h[np.ix_(idx, idx)])
        energies.extend(w)
        vectors[idx, 2 * block:2 * block + 2] = v
    return np.array(energies), vectors


def strengths(ops, vec):
    return sum(abs(vec.conj().T @ op @ vec)**2 for op in ops)


def phonon_rates(field, temp):
    en, vec = ion_states(field)
    m2, rate = strengths(STRAIN_OPS, vec), np.zeros((4, 4))
    for a in range(4):
        for b in range(4):
            x = en[b] - en[a]
            if a != b and abs(x) > 1e-9:
                n = 1 / np.expm1(abs(x) / (KB * temp))
                occupation = n + 1 if x < 0 else n
                rate[b, a] = KAPPA * (abs(x) / HBAR)**3 * m2[b, a] * occupation
    return rate


def pair_energy(x, kt):
    return kt if abs(x) < 1e-9 else x / np.expm1(x / kt)


def electron_rates(field, temp):
    en, vec = ion_states(field)
    m2, rate = strengths(S, vec), np.zeros((4, 4))
    for a in range(4):
        for b in range(4):
            if a != b:
                rate[b, a] = (np.pi * J_RHO**2 / HBAR * m2[b, a]
                              * pair_energy(en[b] - en[a], KB * temp))
    return rate


def slow_rate(rate):
    generator = rate - np.diag(rate.sum(axis=0))
    return np.sort(-np.linalg.eigvals(generator).real)[1]


def reduced_rate(r):
    same, other = r[1, 0], r[3, 0]
    return (2 * r[2, 0] + same + other - (same - other)
            * (r[0, 1] - r[2, 1]) / (r[0, 1] + r[2, 1] + 2 * r[3, 1]))


def joint_h(nuclear_spin, coupling, field):
    nuc = spin_ops(nuclear_spin)
    return (np.kron(ion_h(field), np.eye(len(nuc[0])))
            + coupling * sum(np.kron(a, b) for a, b in zip(S, nuc)))


def flip_probability(nuclear_spin, coupling, field, start, times):
    h = joint_h(nuclear_spin, coupling, field)
    dim = len(h) // 4
    vec = ion_states(field)[1]
    w, v = np.linalg.eigh(h)
    psi0 = np.kron(vec[:, 0], np.eye(dim)[start])
    phases = np.exp(-1j * np.outer(w, times) / HBAR)
    psi = v @ (phases * (v.conj().T @ psi0)[:, None])
    bra = np.kron(vec[:, 2].conj()[None, :], np.eye(dim))
    return (abs(bra @ psi)**2).sum(axis=0)


# --- Kramers theorem on random time-even Hamiltonians, and its contrast
rng = np.random.default_rng(7)


def random_even(ops):
    total = np.zeros_like(ops[0])
    for power in (1, 2):
        c = rng.normal(size=(3, 3))
        c = c + c.T
        quadratic = sum(c[i, j] * ops[i] @ ops[j]
                        for i in range(3) for j in range(3))
        total = total + np.linalg.matrix_power(quadratic, power)
    return total


U = expm(-1j * np.pi * SY)
assert np.allclose(U @ U.conj(), -np.eye(4))
for _ in range(10):
    v_even = random_even(S)
    levels = np.linalg.eigvalsh(v_even)
    assert np.max(levels[1::2] - levels[::2]) < 1e-9
    psi = rng.normal(size=4) + 1j * rng.normal(size=4)
    partner = U @ psi.conj()
    assert abs(np.vdot(partner, psi)) < 1e-10
    assert abs(np.vdot(partner, v_even @ psi)) < 1e-9
    other_levels = np.linalg.eigvalsh(random_even(spin_ops(2)))
    assert np.min(np.diff(other_levels)) > 1e-6
X2, Y2, Z2 = spin_ops(2)
levels2 = np.linalg.eigvalsh(D * Z2 @ Z2 + E * (X2 @ X2 - Y2 @ Y2))
split_s2 = levels2[1] - levels2[0]
assert abs(split_s2 / (3 * E**2 / abs(D)) - 1) < 0.05  # next order in E/D

# --- Doublet gap and projected spin
en0, vec0 = ion_states(0.0)
delta = np.sqrt(D**2 + 3 * E**2)
gap = en0[1] - en0[0]
assert abs(en0[0] - en0[2]) < 1e-10 and abs(gap - 2 * delta) < 1e-10
a_x = -1.5 * E / delta + (1 - abs(D) / delta) / 2
a_y = -1.5 * E / delta - (1 - abs(D) / delta) / 2
a_z = 0.5 + abs(D) / delta
element = [vec0[:, 2].conj() @ op @ vec0[:, 0] for op in S]
assert abs(abs(element[0]) - abs(a_x)) < 1e-12
assert abs(abs(element[1]) - abs(a_y)) < 1e-12
assert abs((vec0[:, 0].conj() @ SZ @ vec0[:, 0]).real - a_z) < 1e-12
assert abs(element[1] / element[0] - 1j * a_y / a_x) < 1e-10
# without the rhombic term the pure +3/2 and -3/2 states are not linked
assert max(abs(op[3, 0]) for op in S) < 1e-14

# --- Phonons: no direct flip; one-phonon rate against a sum over box modes
m2_strain = strengths(STRAIN_OPS, vec0)
assert m2_strain[2, 0] < 1e-24 and m2_strain[3, 0] > 0.1
M = np.array([[vec0[:, 3].conj() @ Q[i][j] @ vec0[:, 0]
               for j in range(3)] for i in range(3)])
grid = np.arange(-32, 33)
n_vec = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
n_abs = np.sqrt((n_vec**2).sum(axis=1))
keep = n_abs > 0
n_vec, n_abs = n_vec[keep], n_abs[keep]
w_target = 25.0
line = np.exp(-(n_abs - w_target)**2 / 2) / np.sqrt(2 * np.pi)
mode_strength = (abs(n_vec @ M)**2).sum(axis=1)
box_rate = 2 * np.pi * np.sum(mode_strength * line / (2 * n_abs)) / (2*np.pi)**3
formula_rate = w_target**3 * m2_strain[3, 0] / (6 * np.pi)
# the unit line width raises the box sum by about 3/25^2
assert abs(box_rate / formula_rate - 1) < 0.01

ph_cold, ph_warm = phonon_rates(0, T_COLD), phonon_rates(0, T_WARM)
r_ph_cold, r_ph_warm = slow_rate(ph_cold), slow_rate(ph_warm)
al, be = ph_cold[1, 0], ph_cold[3, 0]
orbach = 4 * al * be / (al + be)
assert abs(orbach / r_ph_cold - 1) < 0.03   # neglects terms of exp(-gap/kT)
t_low = 0.08
slope_ph = (np.log(r_ph_cold / slow_rate(phonon_rates(0, t_low)))
            / (1 / (KB * t_low) - 1 / (KB * T_COLD)))
assert abs(slope_ph / gap - 1) < 0.03


def direct_rate(field, temp):
    r = phonon_rates(field, temp)
    return r[2, 0] + r[0, 2]


field_power = np.log2(direct_rate(1e-3, T_COLD) / direct_rate(5e-4, T_COLD))
assert abs(field_power - 4) < 0.05
temp_power = np.log2(direct_rate(5e-4, 0.2) / direct_rate(5e-4, 0.1))
assert abs(temp_power - 1) < 0.02

# --- Two-phonon scattering: static cancellation and non-resonant rate
ops0 = [vec0.conj().T @ op @ vec0 for op in STRAIN_OPS]
path = np.array([[sum(l[2, n] * k[n, 0] for n in (1, 3))
                  for l in ops0] for k in ops0])
assert np.max(abs(path)) > 0.1 and np.max(abs(path + path.T)) < 1e-12
x_try = 0.3 * gap
both_orders = path / (x_try - gap) + path.T / (-x_try - gap)
assert np.allclose(both_orders, path * 2 * x_try / (x_try**2 - gap**2))


def raman_rate(temp):
    kt = KB * temp
    x = np.linspace(1e-3 * kt, 40 * kt, 200001)
    x_used = x[abs(x - gap) > 0.1 * gap]     # resonance is counted above
    n = 1 / np.expm1(x_used / kt)
    amp = HBAR * 2 * x_used / (x_used**2 - gap**2)
    f = KAPPA**2 * (x_used / HBAR)**6 * n * (n + 1) * amp**2
    return np.sum(abs(path)**2) * f.sum() * (x[1] - x[0]) / HBAR / (2*np.pi)


# --- Nuclei: full reversal, joint degeneracy, and effect of a bias field
g_hf = 3 * A_HF * abs(E) / delta
t_hf = np.pi * HBAR / (2 * g_hf)
weak = A_HF / 100
p_weak = flip_probability(1.5, weak, 0, 2, np.array([50 * t_hf, 100 * t_hf]))
assert abs(p_weak[0] - 0.5) < 0.01 and p_weak[1] > 0.999
p_full = flip_probability(1.5, A_HF, 0, 2, np.array([t_hf]))[0]
assert p_full > 0.97
joint = np.linalg.eigvalsh(joint_h(1.5, A_HF, 0))
joint_split = np.max(joint[1:8:2] - joint[0:8:2])
assert abs(joint_split / (2 * g_hf) - 1) < 0.1
joint_one = np.linalg.eigvalsh(joint_h(1, A_HF, 0))
pair_gap_one = np.max(joint_one[1::2] - joint_one[::2])
assert pair_gap_one < 1e-9
times_one = np.linspace(0, 6 * np.pi * HBAR / (a_z * weak), 3001)
p_one = flip_probability(1, weak, 0, 2, times_one).max()
g_one = weak * abs(a_x + a_y) / R2
p_one_formula = 4 * g_one**2 / (4 * g_one**2 + (a_z * weak)**2)
assert abs(p_one / p_one_formula - 1) < 0.05 and p_one > 0.01

en_b, vec_b = ion_states(B_BIAS)
zeeman = abs(en_b[0] - en_b[2])
p_bias = flip_probability(1.5, A_HF, B_BIAS, 2,
                          np.linspace(0, 2 * t_hf, 6001)).max()
p_bias_formula = 4 * g_hf**2 / (4 * g_hf**2 + zeeman**2)
assert abs(p_bias / p_bias_formula - 1) < 0.15  # field alters states slightly

# --- Spin exchange with electrons: spin sum, thermal integral, rate equations
s_el = spin_ops(0.5)
exchange = sum(np.kron(a, b) for a, b in zip(S, s_el))
u_el = expm(-1j * np.pi * s_el[1])
u_joint = np.kron(U, u_el)
u_ion = np.kron(U, np.eye(2))
assert np.allclose(u_joint @ exchange.conj() @ u_joint.conj().T, exchange)
assert np.allclose(u_joint @ u_joint.conj(), np.eye(8))
# reversing the ion alone changes the sign of each of its spin components
assert all(np.allclose(U @ op.conj() @ U.conj().T, -op) for op in S)
spin_sum = sum(abs(np.kron(vec0[:, 2], f).conj() @ exchange
                   @ np.kron(vec0[:, 0], i))**2
               for i in np.eye(2) for f in np.eye(2))
flip_strength = a_x**2 + a_y**2
assert abs(spin_sum - flip_strength / 2) < 1e-12


def fermi(y):
    return 0.5 * (1 - np.tanh(y / 2))


for x in (-3.0, 0.0, 2.5):
    integral = quad(lambda y: fermi(y) * fermi(x - y), -50, 50,
                    points=[0, x] if x else [0], limit=200)[0]
    assert abs(integral - pair_energy(x, 1.0)) < 1e-7

el_cold = electron_rates(0, T_COLD)
r_el_cold = slow_rate(el_cold)
r_el_warm = slow_rate(electron_rates(0, T_WARM))
assert abs(reduced_rate(el_cold) / r_el_cold - 1) < 0.03
r_el_bias = slow_rate(electron_rates(B_BIAS, T_COLD))
r_ph_bias = slow_rate(phonon_rates(B_BIAS, T_COLD))
assert r_el_cold > r_ph_cold and r_el_bias > r_ph_bias

# --- Effects left out of the rate model
c_al = sc.mu_0 / (4*np.pi) * G_FACTOR * MUB * G_AL * MUN / R_AL**3 / UEV
i_al = spin_ops(2.5)
dip_al = sum(f * np.kron(a, b) for f, a, b in zip((1, 1, -2), S, i_al))
unit = np.eye(6)
g_al = c_al * abs(np.kron(vec0[:, 2], unit[2]).conj() @ dip_al
                  @ np.kron(vec0[:, 0], unit[3]))
t_al = np.pi * HBAR / (2 * g_al)
p_al_bias = 4 * g_al**2 / (4 * g_al**2 + zeeman**2)
c_pair = sc.mu_0 / (4*np.pi) * (G_FACTOR * MUB)**2 / PITCH**3 / UEV
dip_pair = c_pair * sum(f * np.kron(a, a) for f, a in zip((-2, 1, 1), S))
plus, minus = vec0[:, 0], vec0[:, 2]
g_both = abs(np.kron(minus, minus).conj() @ dip_pair @ np.kron(plus, plus))
g_swap = abs(np.kron(minus, plus).conj() @ dip_pair @ np.kron(plus, minus))


def show(label, value, unit_name=""):
    print(f"{label}: {value:.4g} {unit_name}".rstrip())


show("Axial term D", D, "ueV")
show("Rhombic term E", E, "ueV")
show("Electron g factor", G_FACTOR)
show("Hyperfine constant A", A_HF, "ueV")
show("Strain coupling G", G_STRAIN / 1000, "meV")
show("Density", DENSITY / 1000, "g/cm3")
show("Sound speed", SPEED / 1000, "km/s")
show("Exchange strength J*rho", J_RHO)
show("Cold temperature", T_COLD, "K")
show("Warm temperature", T_WARM, "K")
show("kT cold", KB * T_COLD, "ueV")
show("kT warm", KB * T_WARM, "ueV")
show("Gap between doublets", gap, "ueV")
show("Spin-2 contrast, ground splitting", split_s2, "ueV")
show("Projected spin a_x", a_x)
show("Projected spin a_y", a_y)
show("Projected spin a_z", a_z)
show("Phonon upward rate, same class, cold", al, "1/s")
show("Phonon upward rate, other class, cold", be, "1/s")
show("Phonon reversal formula, cold", orbach, "1/s")
show("Phonon polarization decay, cold", r_ph_cold, "1/s")
show("Phonon memory time, cold", 1 / r_ph_cold, "s")
show("Phonon memory time, warm", 1 / r_ph_warm, "s")
show("Phonon activation energy from rates", slope_ph, "ueV")
show("Direct process, power of B", field_power)
show("Nuclear resonant element", g_hf, "ueV")
show("Nuclear reversal time", t_hf * 1e9, "ns")
show("Reversal probability at that time", p_full)
show("Joint splitting, I=3/2", joint_split, "ueV")
show("Largest flip probability, I=1", p_one)
show("Electron direct part 2w, cold", 2 * el_cold[2, 0], "1/s")
show("Electron polarization decay, cold", r_el_cold, "1/s")
show("Electron memory time, cold", 1e3 / r_el_cold, "ms")
show("Electron memory time, warm", 1e3 / r_el_warm, "ms")
show("Bias field", B_BIAS * 1000, "mT")
show("Zeeman splitting in bias", zeeman, "ueV")
show("Equilibrium polarization in bias", np.tanh(zeeman/(2*KB*T_COLD)))
show("Largest nuclear flip probability in bias", p_bias)
show("Direct phonon rate in bias, cold", direct_rate(B_BIAS, T_COLD), "1/s")
show("Phonon memory time in bias, cold", 1 / r_ph_bias, "s")
show("Electron memory time in bias, cold", 1e3 / r_el_bias, "ms")
show("Neglected: Al nucleus distance", R_AL * 1e9, "nm")
show("Neglected: Al nuclear g factor", G_AL)
show("Neglected: Al reversal time, zero field", t_al * 1e6, "us")
show("Neglected: Al flip probability in bias", p_al_bias)
show("Neglected: bit pitch", PITCH * 1e9, "nm")
show("Neglected: pair reversal, zero field", np.pi*HBAR/(2*g_both), "s")
show("Neglected: neighbour swap time", np.pi*HBAR/(2*g_swap), "s")
show("Neglected: two-phonon rate, cold", raman_rate(T_COLD), "1/s")
show("Neglected: two-phonon rate, warm", raman_rate(T_WARM), "1/s")
show("Neglected: bandwidth for exchange growth", BANDWIDTH / 1e6, "eV")
show("Neglected: relative exchange growth",
     J_RHO * np.log(BANDWIDTH / (KB * T_COLD)))
print("ALL CHECKS PASSED")
```

Running it gives:

```
Axial term D: -24 ueV
Rhombic term E: 2.4 ueV
Electron g factor: 1.98
Hyperfine constant A: 0.2 ueV
Strain coupling G: 0.5 meV
Density: 4 g/cm3
Sound speed: 7 km/s
Exchange strength J*rho: 0.0001
Cold temperature: 0.1 K
Warm temperature: 4.2 K
kT cold: 8.617 ueV
kT warm: 361.9 ueV
Gap between doublets: 48.71 ueV
Spin-2 contrast, ground splitting: 0.7147 ueV
Projected spin a_x: -0.1405
Projected spin a_y: -0.1551
Projected spin a_z: 1.485
Phonon upward rate, same class, cold: 0.0002055 1/s
Phonon upward rate, other class, cold: 0.0002055 1/s
Phonon reversal formula, cold: 0.000411 1/s
Phonon polarization decay, cold: 0.000411 1/s
Phonon memory time, cold: 2433 s
Phonon memory time, warm: 1.233 s
Phonon activation energy from rates: 48.81 ueV
Direct process, power of B: 4
Nuclear resonant element: 0.05912 ueV
Nuclear reversal time: 17.49 ns
Reversal probability at that time: 0.9998
Joint splitting, I=3/2: 0.1178 ueV
Largest flip probability, I=1: 0.07339
Electron direct part 2w, cold: 36.03 1/s
Electron polarization decay, cold: 40.54 1/s
Electron memory time, cold: 24.66 ms
Electron memory time, warm: 0.05581 ms
Bias field: 10 mT
Zeeman splitting in bias: 3.405 ueV
Equilibrium polarization in bias: 0.195
Largest nuclear flip probability in bias: 0.001203
Direct phonon rate in bias, cold: 6.621e-09 1/s
Phonon memory time in bias, cold: 2403 s
Electron memory time in bias, cold: 24.24 ms
Neglected: Al nucleus distance: 0.27 nm
Neglected: Al nuclear g factor: 1.46
Neglected: Al reversal time, zero field: 0.5431 us
Neglected: Al flip probability in bias: 1.251e-06
Neglected: bit pitch: 200 nm
Neglected: pair reversal, zero field: 0.6187 s
Neglected: neighbour swap time: 2.553 s
Neglected: two-phonon rate, cold: 7.771e-16 1/s
Neglected: two-phonon rate, warm: 3.468e-08 1/s
Neglected: bandwidth for exchange growth: 5 eV
Neglected: relative exchange growth: 0.001327
ALL CHECKS PASSED
```
